# Why diffusive capture by a disk in a plane never becomes steady

## What goes wrong with a constant capture coefficient

A growth model for an oxide nucleus can be built on one number: the coefficient $k$ that turns the density of mobile atoms on the surface into the current entering a nucleus. If that number is taken as a constant, the predicted growth depends on the moment at which the constant was fixed. In the example worked below, the coefficient found after 0.01 s is $1.0\times10^5$ nm²/s. Held constant, it predicts about 150 captured atoms after 1 s, whereas the diffusion equation gives 85. For an isolated disk of fixed radius in a plane, waiting longer before fixing the constant does not cure this, because $k$ has no nonzero limiting value. One-layer growth of the nucleus, evenly spaced neighbours or loss can supply one, as the last two sections show.

The model is as follows. Particles move only within the plane, with diffusion constant $D$. At $t=0$ their density is $c_0$ everywhere outside a fixed disk of radius $R$. There is no source and no loss except at the rim, which absorbs every arrival:

$$\frac{\partial c}{\partial t}=\frac{D}{r}\frac{\partial}{\partial r}\left(r\frac{\partial c}{\partial r}\right),\qquad c(R,t)=0,\qquad c(r,0)=c_0 .$$

The inward current divided by the initial density defines

$$k(t)=\frac{2\pi RD}{c_0}\left.\frac{\partial c}{\partial r}\right|_{R},$$

an area per time. With $L=\ln(4Dt/R^2)$, the late-time law is $k\to4\pi D/L$, in the sense that the ratio of the two sides tends to one.

## The steady problem already shows the difficulty

In a steady state the same current crosses every circle, so $r\,dc/dr=A$ and $c=A\ln(r/R)$. If the density is held at $c_0$ on an outer rim $r=b$, then $A=c_0/\ln(b/R)$ and

$$k=\frac{2\pi D}{\ln(b/R)} .$$

This vanishes as the rim recedes. For a sphere in a volume, $r^2dc/dr=A$ gives $c=A(1/R-1/r)$ and $k=4\pi D/(1/R-1/b)$, which tends to the finite value $4\pi DR$. In the plane each tenfold increase of distance adds the same diffusive resistance. In the volume the total resistance converges.

Without a fed rim, the depleted region spreads to roughly $b=\sqrt{4Dt}$. Inserting this gives $2\pi D/\ln(\sqrt{4Dt}/R)=4\pi D/L$. That is a good guess, but the choice of $b$ needs a proof.

## An exact balance at the rim

First, $k$ cannot increase. The difference $c(r,t)-c(r,t+h)$ obeys the diffusion equation, vanishes at the rim and starts nonnegative, because $c$ never exceeds $c_0$. By the maximum principle it stays nonnegative. The density therefore falls with time while remaining zero at $R$, so its slope there cannot grow.

Now extend $c$ by zero into the disk. At $r=R$ the slope jumps from zero to $\partial_rc|_R$, so $D\nabla^2c$ contains the spike $D\,\partial_rc|_R\,\delta(r-R)$. Subtracting this spike gives an equation valid in the whole plane:

$$\frac{\partial c}{\partial t}=D\nabla^2c-\frac{k(t)c_0}{2\pi R}\,\delta(r-R).$$

The disk has become a ring-shaped sink in a free plane. A unit amount released at distance $\rho$ produces, after time $s$, the density $e^{-\rho^2/4Ds}/(4\pi Ds)$. Two points of the ring separated by angle $\theta$ have $\rho^2=2R^2(1-\cos\theta)$. Averaging over $\theta$ gives

$$g(s)=\frac{\langle e^{-\rho^2/4Ds}\rangle}{4\pi Ds}=\frac{e^{-z}I_0(z)}{4\pi Ds},\qquad z=\frac{R^2}{2Ds},$$

since the modified Bessel function $I_0(z)$ is the average of $e^{z\cos\theta}$. The condition $c(R,t)=0$ then reads

$$\int_0^t k(t')\,g(t-t')\,dt'=P(t). \tag{1}$$

Here $c_0P$ is the density that the initial distribution would produce at the rim if nothing were absorbed. The initially empty disk lowers it by at most its area times $1/(4\pi Dt)$, so $1-R^2/4Dt\le P\le1$.

The accumulated kernel is $G(t)=4\pi D\int_0^tg\,ds$. Substituting $y=\rho^2/4Ds$, for which $ds/s=-dy/y$, gives

$$G=\left\langle E_1\!\left(\frac{\rho^2}{4Dt}\right)\right\rangle,\qquad E_1(x)=\int_x^\infty\frac{e^{-y}}{y}dy=-\gamma-\ln x+O(x),$$

with Euler's constant $\gamma=0.5772$. The average of $\ln(\rho^2/R^2)=\ln|1-e^{i\theta}|^2$ is zero: $\ln|1-w|^2$ is harmonic for $|w|<1$, its average over a circle equals its central value $\ln1=0$, and the circle may be widened to $|w|=1$. Hence

$$G(t)=\Lambda+O(R^2/Dt),\qquad \Lambda=L-\gamma .$$

This growth is the cause of the decay. Since $k$ does not increase, it has a limit $k_\infty$ and never lies below it. Equation (1) then requires $k_\infty G/(4\pi D)\le P\le1$ at all times. Because $G$ grows without bound, $k_\infty=0$. A constant sink would eventually remove more density at its own rim than was ever available there.

## Proof of the logarithmic law

In equation (1), $k(t')\ge k(t)$ for $t'<t$. Therefore

$$\frac{k(t)}{4\pi D}\le\frac{P(t)}{G(t)} .$$

For a lower bound, write equation (1) at time $2t$ and split the integral at $t'=t$. In the first part the elapsed time is at least $t$, so $g\le1/(4\pi Dt)$. In the second part $k(t')\le k(t)$, and the remaining integral of $g$ is $G(t)/(4\pi D)$. With $N(t)=\int_0^tk\,dt'$,

$$P(2t)\le\frac{N(t)}{4\pi Dt}+\frac{k(t)G(t)}{4\pi D},$$

$$\frac{k(t)}{4\pi D}\ge\frac{1}{G(t)}\left[P(2t)-\frac{N(t)}{4\pi Dt}\right].$$

$N$ is finite. At early times the depleted layer is much thinner than $R$, the rim looks straight, and $c=c_0\,\mathrm{erf}[(r-R)/\sqrt{4Dt}]$. Its slope $c_0/\sqrt{\pi Dt}$ gives $k=2R\sqrt{\pi D/t}$, which is integrable. Since $k\to0$, its time average $N/t$ also tends to zero. Both bounds, multiplied by $L$, tend to one, which proves the law. At $Dt/R^2=10^4$ they confine $k/(4\pi D)$ between 0.0888 and 0.0998; the value itself is 0.0980.

## A formula accurate enough to use

The next order follows by letting $k$ vary slowly in equation (1). Put $a=k/(4\pi D)\approx1/\Lambda$ and $t'=xt$. Then $\Lambda(t')=\Lambda+\ln x$, so

$$a(t')-a(t)\approx\frac{a(t)}{\Lambda}\ln\frac1x .$$

This difference vanishes at $x=1$, so the long-time form $4\pi Dg\approx1/[t(1-x)]$ may be used with it. Equation (1) becomes

$$1=a\left[\Lambda+\frac1\Lambda\int_0^1\frac{\ln(1/x)}{1-x}dx+O(\Lambda^{-2})\right].$$

Expanding $1/(1-x)$ in powers of $x$ turns the integral into $\sum_{n\ge1}1/n^2=\pi^2/6$. Solving for $a$,

$$\frac{k}{4\pi D}=\frac1\Lambda-\frac{\pi^2}{6\Lambda^3}+O(\Lambda^{-4}). \tag{2}$$

In terms of $L$ this is $kL/(4\pi D)=1+\gamma/L+(\gamma^2-\pi^2/6)/L^2+\dots$. The simple law is therefore approached slowly, with a relative error that falls only as $1/L$.

For values at any time, take the Laplace transform. With $q=\sqrt{s/D}$, the transformed density is $(c_0/s)[1-K_0(qr)/K_0(qR)]$, and since $K_0'=-K_1$,

$$\tilde k(s)=\frac{2\pi D}{s}\,\frac{qR\,K_1(qR)}{K_0(qR)} .$$

As $s\to0$, $s\tilde k\to0$ logarithmically, so there is no pole at $s=0$ and no steady part. The inversion contour collapses onto the negative axis $s=-\sigma$, where

$$k(t)=-\frac1\pi\int_0^\infty e^{-\sigma t}\,\mathrm{Im}\,\tilde k(\sigma e^{i\pi})\,d\sigma .$$

Set $\sigma=Du^2/R^2$, so that $qR=iu$. Then $qRK_1/K_0=u(J_1-iY_1)/(J_0-iY_0)$, all at argument $u$. Its imaginary part is $u(J_1Y_0-J_0Y_1)/(J_0^2+Y_0^2)=2/[\pi(J_0^2+Y_0^2)]$, by the Wronskian $J_1Y_0-J_0Y_1=2/(\pi u)$. With $d\sigma/\sigma=2\,du/u$,

$$k(t)=\frac{8D}{\pi}\int_0^\infty\frac{e^{-Du^2t/R^2}}{u\,[J_0^2(u)+Y_0^2(u)]}\,du. \tag{3}$$

The integrand is positive, so $k$ falls strictly and is never zero at finite time. Values called exact below are numerical quadratures of equation (3), exact for this model.

## Where the missing particles are

Close to the disk the profile is nearly steady, $c/c_0=(k/2\pi D)\ln(r/R)$. Far away the disk acts as a point sink of slowly varying strength, and

$$1-\frac{c}{c_0}\approx\frac{k}{4\pi D}E_1\!\left(\frac{r^2}{4Dt}\right).$$

The second form neglects the larger $k$ of earlier times and so underestimates the depletion, increasingly with distance. In the example below, at 1 s, it is 13% too low at $r=\sqrt{Dt}$ and 31% too low at $r=2\sqrt{4Dt}$.

For $R\ll r\ll\sqrt{4Dt}$ the second form becomes $1-(k/4\pi D)[\ln(4Dt/r^2)-\gamma]$. Equating it to the first cancels $\ln r$ and leaves $1=k\Lambda/(4\pi D)$, the first term of equation (2).

The same matching treats a rim that reacts at a finite speed $\kappa$, with $D\,\partial_rc=\kappa c$ at $R$. The rim density is then $kc_0/(2\pi R\kappa)$, which adds to the near profile, so

$$k\approx\frac{4\pi D}{\Lambda+2D/(\kappa R)} .$$

A slow rim lowers $k$ and delays the logarithmic regime, but its fixed resistance is eventually overtaken by the growing $\Lambda$.

## Example: oxygen captured by an oxide nucleus

Consider mobile oxygen on Cu(100) at 600 K ($k_BT=0.0517$ eV) and a Cu₂O nucleus with $R=5$ nm. The assumed hop barrier is 0.8 eV, the attempt rate $10^{13}$ s⁻¹ and the hop length $a=0.256$ nm. For hops on a square lattice,

$$D=\frac{a^2}{4}\,10^{13}\,\mathrm{s^{-1}}\,e^{-0.8/0.0517}=3.12\times10^4\ \mathrm{nm^2/s},$$

or $3.1\times10^{-10}$ cm²/s. A mobile coverage of $10^{-4}$ per site gives $c_0=10^{-4}/a^2=1.53\times10^{-3}$ nm⁻². The oxygen is laid down first and the gas is then shut off.

Coefficients are in $10^4$ nm²/s:

| $t$ (s) | $\sqrt{4Dt}$ (nm) | exact | $4\pi D/L$ | eq. (2) |
|---|---|---|---|---|
| 0.01 | 35 | 9.98 | 10.04 | 10.03 |
| 0.1 | 112 | 6.55 | 6.32 | 6.60 |
| 1 | 354 | 4.80 | 4.61 | 4.82 |
| 10 | 1118 | 3.77 | 3.63 | 3.77 |

At 1 s, $Dt/R^2=1250$, $L=8.52$ and $\Lambda=7.94$. Equation (2) is 0.4% above the exact value, and the simple law is 4% below it. The close agreement of the simple law at 0.01 s is a crossing: it lies above the exact value there and below it later.

The current at 1 s is $c_0k=73$ atoms/s, and integrating $k$ gives 85 captured atoms. These are averages over many nuclei. For independent atoms the count at a single nucleus scatters by about $\sqrt{85}\approx9$, and by 0.01 s only two atoms have arrived on average. For an isolated disk of fixed radius, $k$ would reach half its 1 s value only after about 4100 s. Over a short observation such a slow decline can pass for a plateau.

## How far a real surface departs from this

The parameters are rough values meant for the regime in which Cu₂O nuclei grow on copper with oxygen supplied along the surface. The mobile coverage in particular is an assumption. The estimates below refer to 1 s and change one feature at a time.

- **Hop barrier.** A change of 0.1 eV alters $k$ about fivefold. For an isolated nucleus, a barrier of 0.7 eV raises $k$ to $2.7\times10^5$ nm²/s, and 0.9 eV lowers it to $9.0\times10^3$ nm²/s. At 0.7 eV the depleted region already reaches the neighbours considered below, which reduce the value to $2.4\times10^5$ nm²/s.
- **Anisotropy.** A reconstructed surface domain can favour one direction. Take $D_x/D_y=10$ with the mean $(D_x+D_y)/2$ fixed. Rescaling the axes at constant area gives isotropic diffusion with $\sqrt{D_xD_y}=0.575D$ and an elliptical sink with semi-axes $p=10^{1/4}R$ and $q=10^{-1/4}R$. The map $z=\frac{p+q}{2}w+\frac{p-q}{2w}$ takes $|w|=1$ to this ellipse, so the steady profile $\ln|w|$ looks from afar like that of a disk of radius $(p+q)/2=1.17R$. Then $\Lambda$ becomes $7.94+\ln0.575-2\ln1.17=7.07$, and to leading order $k$ changes by the factor $0.575\times7.94/7.07$, a fall of about 35%.
- **Attachment.** A quarter of the hops from rim sites point inward, so $\kappa=(D/a)e^{-E_a/k_BT}$ for an extra barrier $E_a$. A finite-volume solution of the diffusion equation gives a fall of 8% for $E_a=0.1$ eV, and of 1% for $E_a=0$, where only the finite hop length acts.
- **Detachment.** The model lets no oxygen leave the oxide. If detachment holds the rim at a density $c_{eq}$, the current falls by the factor $1-c_{eq}/c_0$, and the nucleus shrinks if $c_{eq}>c_0$. Counting sites only, the equilibrium coverage is about $e^{-\Delta/k_BT}$, where $\Delta$ is the energy needed to move an oxygen atom from the oxide to a mobile site. Keeping it below 1% of the assumed coverage requires $\Delta>0.71$ eV. Oxygen bound strongly to bare copper need not meet this condition, so the example assumes that such sites are already filled and that the mobile atoms are the weakly bound excess, whose barrier and hop length are then assumptions too.
- **Steps.** The model assumes one flat terrace. A miscut of 0.1° gives terraces about $w=104$ nm wide, so the depleted region crosses several steps. An extra barrier $E_s$ at each step multiplies the diffusion constant across the steps by $1/[1+(a/w)(e^{E_s/k_BT}-1)]$, which is 0.99 for 0.1 eV and 0.55 for 0.3 eV. Steps that trap oxygen would drain a terrace with a decay time $w^2/(\pi^2D)\approx0.03$ s, and the example would then not apply.
- **Growth.** If the captured oxygen spreads in one layer, with one atom per $(0.427\ \mathrm{nm})^2$, the nucleus area grows by 20%. Using the final radius lowers $\Lambda$ by $\ln1.20$ and raises $k$ by 2 to 3%.
- **Residual gas.** For $10^{-11}$ Torr of O₂ at 300 K, with every molecule sticking as two atoms, the current rises by 5.5%.
- **Loss and pairing.** An assumed 2 eV barrier for loss into the metal removes 0.02% of the adatoms. An assumed pair binding of 0.1 eV leaves about $4\times10^{-4}e^{0.1/0.0517}=0.3\%$ of them paired.

Growth matters more at later times. Let each captured atom add the area $\alpha=(0.427\ \mathrm{nm})^2$. The rim of an isolated nucleus then approaches $R^2=4\beta Dt$ with constant $\beta$, so $Dt/R^2$ stops increasing. The profile $c/c_0=1-E_1(r^2/4Dt)/E_1(\beta)$ solves the diffusion equation, vanishes at this moving rim and gives

$$k=\frac{4\pi D\,e^{-\beta}}{E_1(\beta)},\qquad \beta e^{\beta}E_1(\beta)=\alpha c_0 .$$

The second relation states that the area grows at the rate $\alpha c_0k$. Here $\alpha c_0=2.8\times10^{-4}$, and $k$ tends to $4.0\times10^4$ nm²/s instead of zero. Solving the diffusion equation with the growing rim gives a $k$ 11% above the fixed-disk value at 10 s and within 1% of the new limit at 100 s. One-layer growth thus removes the decay to zero. A nucleus that also thickens in proportion to its width has a radius growing no faster than about $t^{1/3}$, so $Dt/R^2$ keeps increasing and $k$ still falls towards zero, only more slowly.

Neighbouring nuclei also end the regime of the isolated fixed disk. At one nucleus per µm², evenly spaced, each owns a cell of radius $b=564$ nm. Solving the diffusion equation in such a cell with a closed outer edge changes $k$ by less than 0.01% at 1 s, but lowers it by 21% at 10 s. The early effect is tiny because the disturbance must reach the edge and return, which suggests a factor $e^{-(2b)^2/4Dt}\approx4\times10^{-5}$. Nuclei placed at random have some much closer neighbours. Treating them as small sinks of fixed radius at random positions gives an average fall in $k$ of about 5% at 1 s and 35% at 10 s. The last row of the table therefore describes an isolated nucleus of fixed size, not this population.

## What to use instead of a constant

For a preloaded surface with evenly spaced nuclei that have grown little, use equation (2) once $\Lambda$ is well above one and while $\sqrt{4Dt}$ is below the cell radius; use equation (3) earlier. Randomly placed nuclei depart from it sooner, as the 5% fall at 1 s shows. For evenly spaced nuclei whose depleted regions have met, solve the problem in a cell. There, at fixed $R$, the density settles into a fixed shape that only shrinks in height, so the current divided by the mean density still present becomes constant. In the example this ratio is $5.08\times10^4$ nm²/s at 1 s and $4.90\times10^4$ at 3 s, and at fixed radius it then stays at $4.89\times10^4$. One-layer growth until the cell is empty would take $R$ from 5 to 10.7 nm, for which the settled ratio is $6.0\times10^4$. A constant coefficient therefore works at these later times if the nucleus changes little in size and the coefficient multiplies the remaining mean density, but not if it multiplies $c_0$. Nuclei at random positions do not settle in this way. Treated as small sinks of fixed radius, they give an average current divided by the remaining mean density of $4.8\times10^4$ nm²/s at 1 s, about $3.8\times10^4$ at 10 s and $3.4\times10^4$ at 30 s, within 2% of the isolated $k(t)$ at each of these times.

If the gas stays on and deposits $F$ atoms per area and time, each instalment is captured like a fresh initial density. The current is $c_0k(t)+FN(t)$. For an isolated disk of fixed radius without loss the first term falls while the second keeps rising and finally dominates. The distant density is $c_0+Ft$, so at late times the current divided by it approaches $N/t$, which still tends to zero.

Even for an isolated disk, a steady coefficient appears when the supply is balanced by loss with a lifetime $\tau$. The steady equation $D\nabla^2c-c/\tau+F=0$, with distant density $F\tau$, has the form of the Laplace-transformed problem with $s=1/\tau$. Hence

$$k=2\pi D\,\frac{R}{\ell}\,\frac{K_1(R/\ell)}{K_0(R/\ell)},\qquad \ell=\sqrt{D\tau}.$$

For $R\ll\ell$, $K_1(x)\approx1/x$ and $K_0(x)\approx-\ln(x/2)-\gamma$ give $k\approx4\pi D/[\ln(4D\tau/R^2)-2\gamma]$. The lifetime now stops the logarithm from growing. For a disk whose size changes little, a constant coefficient is justified once loss or evenly spaced neighbours have provided such a cutoff and the density profile has settled, provided it multiplies the same density that was used to define it. Its value then belongs to the surroundings as much as to the disk.

Numerical values quoted here were computed with a short program.
